# How a Displaced Semiconductor Plane Changes the Schottky Barrier

Q: You say that moving one atomic plane of a semiconductor near a metal changes the barrier, and that two bulk constants tell by how much. A barrier belongs to an interface. Why should bulk constants know anything about it?

A: They do not give the barrier itself, but they can give its change. Let the metal fill $z<0$ and the semiconductor $z>0$. The n-type barrier is $\Phi_n=E_c-E_F$, the p-type barrier $\Phi_p=E_F-E_v$. Measure each level from the averaged electrostatic potential in its own material:

$$E_c=\epsilon_c-e\bar\phi_s,\qquad E_F=\epsilon_F-e\bar\phi_m .$$

Here $e>0$, and $\epsilon_c$, $\epsilon_F$ are bulk quantities. If the crystal beyond the moved plane is unstrained, they do not change. Subtracting,

$$\Delta\Phi_n=-e\,\Delta\phi,\qquad \Delta\phi=\Delta(\bar\phi_s-\bar\phi_m).$$

The gap is unchanged too, so $\Delta\Phi_p=-\Delta\Phi_n$. What remains is an electrostatic step.

Q: The metal screens electric fields. Why does it not remove the step?

A: Because no field reaches it. Let $\delta\rho(z)$ be the change of charge density, averaged over the plane. I hold the displacement field far inside the semiconductor fixed: no depletion charge is added, and $E_F$ stays in the gap. The field deep in the metal is zero. By Gauss's law the total induced charge then vanishes, and the induced field

$$\delta E(z)=\frac1{\varepsilon_0}\int_{-\infty}^{z}\delta\rho(z')\,dz'$$

is zero on both sides of the disturbed region. Integrating by parts, with a vanishing boundary term,

$$\Delta\phi=-\int\delta E\,dz=\frac1{\varepsilon_0}\int z\,\delta\rho\,dz=\frac p{\varepsilon_0},$$

where $p$ is the induced dipole per area. A dipole pointing away from the metal raises the potential in the semiconductor and lowers its electron energies.

Q: Then $p$ is simply the Born charge times the displacement, divided by the area per atom?

A: No, because the Born charge is defined under another electrical condition. Move a whole sublattice by $u$ along $z$, one atom per cell of volume $\Omega$. To first order the polarization changes by

$$P=\frac{eZ_Tu}{\Omega}+\varepsilon_0(\varepsilon_\infty-1)E .$$

The transverse charge $Z_T$, in units of $e$, is the coefficient at zero macroscopic field. The second term is the electronic response to a field with the ions clamped. Both constants are $zz$ components; uniformity along the plane leaves no in-plane macroscopic field.

Q: And which condition holds when the motion is normal to the planes?

A: No free charge is added, so the change of displacement field is zero:

$$0=\varepsilon_0E+P=\varepsilon_0\varepsilon_\infty E+\frac{eZ_Tu}{\Omega}
\quad\Rightarrow\quad
E=-\frac{eZ_Tu}{\varepsilon_0\varepsilon_\infty\Omega}.$$

Inserting this field, the polarization is

$$P=-\varepsilon_0E=\frac{e}{\Omega}\frac{Z_T}{\varepsilon_\infty}u .$$

The charge that counts is the longitudinal one, $Z_L=Z_T/\varepsilon_\infty$.

Q: That was a whole sublattice. A single plane produces no field in the crystal around it, so what is there to screen?

A: The single plane does have a field, inside its own dipole layer, and the electrons there respond to it. Its strength follows from superposition. Let successive planes of the species be a distance $L$ apart and related by lattice translations, so that $\Omega=AL$, with $A$ the area per atom. Displace $N$ of them equally. To first order the induced density is the sum of $N$ shifted copies of the single-plane response, each contributing a step $p/\varepsilon_0$. Over the thickness $NL$ the potential rises by $Np/\varepsilon_0$, so the average field is

$$E=-\frac{p}{\varepsilon_0L}.$$

In the interior of a thick stack this must equal the sublattice field:

$$\frac{p}{\varepsilon_0L}=\frac{eZ_Tu}{\varepsilon_0\varepsilon_\infty AL}
\quad\Rightarrow\quad p=\frac{eZ_Tu}{\varepsilon_\infty A}.$$

With $\Delta\Phi_n=-ep/\varepsilon_0$ this gives

$$\boxed{\Delta\Phi_n=-\frac{e^2Z_T\,u}{\varepsilon_0\varepsilon_\infty A}},\qquad u>0\ \text{away from the metal}.$$

A plane with positive Born charge that moves away from the metal lowers the n-type barrier. For strong electronic screening, $\varepsilon_\infty\to\infty$ at fixed $Z_T$, the effect disappears.

Q: Real ions relax. Should you not use the static dielectric constant?

A: Not if the displacements are listed. Relaxation means that other planes move as well, and to first order their dipoles add:

$$\Delta\Phi_n=-\frac{e^2}{\varepsilon_0\varepsilon_\infty A}\sum_kZ_ku_k .$$

The sum runs over the final displacements of all planes. Using the static constant here would count the ionic response twice. In a binary crystal the acoustic sum rule gives opposite charges to the two species, $Z_1=-Z_2$. If a neighbouring plane of the other species follows by half the displacement, the change is halved; if it follows fully, the two contributions cancel.

Q: Then move the whole semiconductor away from the metal. Does the formula predict no change?

A: It makes no prediction. The running sum alternates between one plane's contribution and zero, depending on where it is stopped. Physically, the altered spacing is the one at the metal, where the bulk charges need not apply. That case requires a calculation of the interface itself.

Q: A first-principles cell can have metal on both sides of a thin semiconductor. Does your fixed displacement field survive there?

A: It does not, and this is a useful second case. Let the semiconductor have thickness $W$, free of carriers, between two pieces of the same metal at one Fermi level. The total potential change across it must vanish, so a uniform displacement field $\delta D$ appears. With clamped ions,

$$\frac p{\varepsilon_0}-\frac{\delta D\,W}{\varepsilon_0\varepsilon_\infty}=0
\quad\Rightarrow\quad
\delta D=\frac{\varepsilon_\infty p}{W}=\frac{eZ_Tu}{AW}.$$

The factor $\varepsilon_\infty$ has cancelled: the charge driven onto the electrodes measures the transverse charge. Beyond the displaced plane the band edge now shifts by

$$\Delta E_c(z)=-\frac{ep}{\varepsilon_0}\left(1-\frac zW\right).$$

Reading the shift at mid-thickness would give half the open-circuit value. The tilt must be removed by extrapolating to $z=0$. This takes $W$ to be large compared with the screening regions at the two metal surfaces. In the chain model below, with $W=7$ nm between the last metal planes, the line reaches zero about 0.3 nm short of the far metal, and extrapolating to the last plane of the near metal overshoots the open-circuit value by about 5%.

Q: Your superposition argument never contained a metal. Show me a contact in which the formula could fail.

A: Take a line of charged planes spaced 0.14 nm apart, with $A=0.16$ nm². Electrons of both spins hop between neighbours with amplitude $2.0\,(0.14\,\mathrm{nm}/d)^2$ eV at distance $d$. There are 70 metal planes with core charge 1, then 48 semiconductor planes alternating between species P (high level, core charge 0) and Q (low level, core charge 2). The P plane touching the metal has core charge ½. This is a choice of the model: it affects the starting barrier, and the electrons of the metal neutralize it. The planes interact through the full self-consistent planar Hartree potential. The gap is 3.0 eV, and the levels are filled with a thermal smearing of 0.07 eV. Exchange-correlation and lateral structure are left out.

The two constants come from calculations without the metal. The shift of the filled band's centre in the periodic crystal, a Berry phase at zero macroscopic field, gives $Z_T=2.517$ for P. A slab in an applied field gives $\varepsilon_\infty=3.874$, and a sum over the bulk bands agrees with it. With $e^2/(\varepsilon_0A)=113.09$ eV/nm,

$$\frac{d\Phi_n}{du}=-113.09\times\frac{2.517}{3.874}=-73.5\ \mathrm{eV/nm}.$$

Moving one P plane near the middle of the semiconductor in the complete contact, and solving again for all electrons, gives −73.52 eV/nm against −73.46 eV/nm from the unrounded formula. The difference is 0.08% of the formula value. Nearly all of it comes from the finite sublattice displacement, 0.001 nm, used to compute $Z_T$: in the limit of small displacement $Z_T=2.519$, and the formula gives −73.53 eV/nm. The valence edge moves at the same rate, as a rigid band shift requires. A Q plane gives +73.52 eV/nm, and moving P by $+u$ and its Q neighbour by $-u$ gives −147.02 eV/nm, twice the single-plane value.

Q: And the intermediate step, the field of a displaced sublattice?

A: The electron energy is $-e\phi$, so its slope is $+eE$. Per unit displacement the formula gives

$$\frac{eE}{u}=-\frac{e^2Z_T}{\varepsilon_0\varepsilon_\infty AL}=-262.4\ \mathrm{eV/nm^2},\qquad L=0.28\ \mathrm{nm}.$$

Displacing all P planes of the isolated slab gives −262.6 eV/nm².

Q: Your P plane has no core charge and holds some electrons. It is negative. How can its Born charge be positive?

A: Its static charge is indeed $-0.446\,e$ per atom, while $Z_T=+2.517$. The static charge misses the electrons that flow when bonds change length. A weak-hopping estimate shows the sign. Let P hold $n$ electrons, $n/2$ borrowed from each Q neighbour. The borrowed amount varies as the hopping squared, hence as $d^{-4}$. When P moves by $u$ towards its right neighbour, the right-hand share grows by

$$\frac n2\cdot\frac{4u}{b}=\frac{2nu}{b},$$

where $b$ is the plane spacing, and the left-hand share falls by the same amount. So $2nu/b$ electrons move left by $b$ from the right Q to P, and as many move left by $b$ from P to the left Q. This gives a dipole $+4neu$. The electrons carried along with P give $-neu$. Altogether $Z_T\approx3n=1.34$. The sign is right, but the magnitude is too small, since the hopping here is not small compared with the gap.

Q: You moved a plane far from the metal. The planes that interest me are close to it.

A: There the bulk constants need correction. Metal states have tails in the semiconductor gap, and these tails add screening. Suppose their density per area and energy is $D_s$, decaying as $e^{-z/\lambda}$. The part beyond depth $d$ is $D_se^{-d/\lambda}$, at mean depth

$$\frac{\int_d^\infty z\,e^{-z/\lambda}dz}{\int_d^\infty e^{-z/\lambda}dz}=d+\lambda .$$

For a rough estimate, take the final energy shift beyond the plane to be uniform, $\Delta'$, and neglect the response of the tails between the metal and the plane. If these states fill up to the unchanged metal Fermi level, they gain $-D_se^{-d/\lambda}\Delta'$ electrons per area. Together with the opposite charge at the metal surface, these change the energy beyond by $-x\Delta'$, where

$$x=\frac{e^2D_s\,e^{-d/\lambda}(d+\lambda)}{\varepsilon_0\varepsilon_\infty}.$$

Hence $\Delta'=\Delta\Phi_n-x\Delta'$, or $\Delta'=\Delta\Phi_n/(1+x)$.

Q: Does that estimate describe your own contact?

A: It describes the trend but exaggerates the reduction. The estimate below uses the model's calculated density of states at the Fermi level. Depth is measured from the last metal plane.

| Depth (nm) | Contact / formula | Estimate |
|---|---|---|
| 0.42 | 0.780 | 0.477 |
| 0.98 | 0.981 | 0.900 |
| 1.54 | 0.999 | 0.991 |

At 0.42 nm the bulk formula overstates the true change in this model: only 78% of it remains. At 0.98 nm the loss is 2%, where the estimate says 10%. I have not isolated the reason for the difference. The entries belong to this setting of the model. With core charge 0 instead of ½ on the first P plane the starting barrier rises from 1.24 to 1.51 eV, the first two ratios become 0.88 and 0.99, and the estimates 0.68 and 0.96. A smearing of 0.045 eV moves the first estimate from 0.477 to 0.46.

Q: Give me a case in the units of a device.

A: Take a contact in the regime of GaAs(001), with rough typical values: lattice constant 0.565 nm, $Z_T=2.1$ for Ga, $\varepsilon_\infty=11$, and a starting barrier of 0.80 eV. The area per Ga atom in a (001) plane is $0.565^2/2=0.1596$ nm². Let one Ga plane move 0.005 nm away from the metal, about 2% of a bond length. From the model above, $e/\varepsilon_0=113.09\times0.16=18.09$ V nm, so

$$\Delta\Phi_n=-\frac{18.09\times2.1\times0.005}{11\times0.1596}\ \mathrm{eV}=-0.108\ \mathrm{eV}.$$

The new barrier is 0.692 eV, and the sensitivity is −21.6 eV/nm. Omitting the screening would give −1.19 eV. Dividing instead by a static constant of 13 would give −0.092 eV.

Q: Is a first-order formula still good at 0.005 nm?

A: I can answer for the chain. There I take half the difference between the barriers at $+u$ and $-u$ and divide by $u$. This gives −73.41 eV/nm for $u=0.005$ nm, against −73.52 eV/nm for $u=0.001$ nm, a change of about 0.2%. Such a difference cancels terms even in $u$, but for a plane deep in the chain these are negligible anyway: an infinite crystal is its own mirror image about the plane, so reversing $u$ would reverse the step, and the finite contact comes close to this. The energy shift in that case is larger than in the GaAs example. This supports the linear formula but does not prove it for GaAs.

Q: Does the current then rise by the Boltzmann factor of 0.108 eV?

A: At 300 K that factor is $\exp(0.1082/0.02585)\approx66$. It applies if the whole contact area shifts equally, the current is thermionic with an unchanged prefactor, and the electrons feel the lowered edge everywhere. The last condition is delicate. Between the metal and the displaced plane the band edge stays near its old height, except close to the plane, where the step is spread over a few atomic spacings. A thin layer, higher by about $|\Delta\Phi_n|$, remains in the path. Its tunnelling exponent is roughly $2d\sqrt{2m^*|\Delta\Phi_n|}/\hbar$, with $m^*$ the effective mass. With $m^*=0.067$ electron masses it is 0.87 at $d=1$ nm and 1.74 at 2 nm, and a WKB estimate of the current then gives a factor of roughly 34 and 19. The factor 66 needs the exponent to be small, which favours a plane close to the metal, just where the bulk formula is weakest. It is therefore an upper estimate for this barrier change.

Q: What else have you neglected, and how large is it?

A: Take n-type doping of $10^{17}$ cm⁻³, zero bias, and an effective mass of 0.067 electron masses.

- Fixed displacement field: the lower barrier reduces the depletion charge. In the depletion approximation the maximum field is about 0.146 MV/cm, below a rough breakdown value of 0.4 MV/cm. Its change, acting over 2 nm, amounts to 2.1 meV, or 2% of the barrier change.
- Image force: it lowers the barrier by about 44 meV to begin with, and by 1.6 meV less if the whole barrier is then lower by 0.108 eV. The thin layer before the displaced plane is left out of this figure.
- Tunnelling through the depletion layer: the characteristic energy is 6.3 meV, against $k_BT=25.9$ meV, so the current remains thermally activated. Most of it nevertheless tunnels just below the top of the barrier: a WKB estimate with a parabolic band gives about 3 times the over-the-top current with the image force and about 8 times without. The factor 66 leaves this out; including it lowers the factor to about 56 even without the thin layer.
- Degeneracy: the doping is 0.23 of the effective density of states of the conduction band, so the nondegenerate formula used for the depletion layer is acceptable, though not deep in its range.

Q: And the tail states in GaAs?

A: With rough values $D_s=4\times10^{14}$ eV⁻¹cm⁻² and $\lambda=0.3$ nm, the estimate gives $x=0.305$ at a depth of 1 nm and $x=0.019$ at 2 nm. The step is multiplied by 0.77 and 0.98, which turns −0.108 eV into about −0.083 eV and −0.106 eV. In the chain the same kind of estimate was too pessimistic at each depth in the table. Whether that carries over to GaAs is open.

Q: How close is all this to a manufactured contact?

A: The bulk parameters are ordinary for GaAs, but the clean, coherent displacement of one plane is an idealization. Real contacts can be reacted, intermixed and strained. If only a fraction of the atoms in a plane moves, the laterally averaged step is reduced by that fraction: half the atoms give −0.054 eV. Neighbouring planes that relax change the result through $\sum_kZ_ku_k$, and strain extending into the semiconductor also moves its band edges, which the formula leaves out. For planes within about 1 nm of the metal, the estimate above gives a correction of roughly a quarter or more. There the formula serves to interpret a full contact calculation, not to replace it. The remaining figures are in the numerical output.

## Calculated quantities

```
MODEL CONTACT
plane spacing 0.14 nm, area per atom 0.16 nm^2
hopping 2.0 eV, gap 3.0 eV, smearing 0.07 eV
metal planes 70, semiconductor planes 48
e^2/(eps0 A) = 113.09 eV/nm
static charge of a P plane = -0.4456 e per atom
Born charge Z_T of P (Berry phase) = 2.5168
eps_inf: slab 3.8744, band sum 3.8745
longitudinal charge Z_T/eps_inf = 0.6496
sublattice: energy slope per u, slab -262.59 eV/nm^2
sublattice: energy slope per u, formula -262.37 eV/nm^2
reference barriers: n 1.2364 eV, p 1.7636 eV
residual slope in semiconductor 3.2e-07 eV/nm
dPhi_n/du formula, P plane = -73.464 eV/nm
dPhi_n/du contact, P plane = -73.520 eV/nm
valence edge slope, P plane = -73.520 eV/nm
dPhi_n/du contact, Q plane = 73.520 eV/nm
P by +u and Q by -u together = -147.019 eV/nm
P plane, finite u = 0.005 nm: -73.406 eV/nm
depth (nm), contact/formula, tail-state estimate:
  0.42  0.7797  0.4768
  0.98  0.9807  0.9002
  1.54  0.9992  0.9910
  2.10  1.0006  0.9993
GaAs(001)-LIKE EXAMPLE (rough parameters)
a0 0.565 nm, Z_T(Ga) 2.1, eps_inf 11.0, eps_static 13.0
u 0.005 nm, start barrier 0.8 eV, doping 1e+17 cm^-3
mass 0.067 m_e, T 300 K, area per Ga 0.1596 nm^2
barrier change = -0.1082 eV; new barrier 0.6918 eV
sensitivity = -21.64 eV/nm
wrong: no screening -1.190 eV
wrong: static constant -0.0916 eV
thermionic current factor = 65.8
tail states 4e+14 /(eV cm^2), decay length 0.3 nm
  depth 1.0 nm: x = 0.3052, step factor 0.7662
  depth 2.0 nm: x = 0.0193, step factor 0.9811
maximum field 0.1456 MV/cm (breakdown about 0.4)
field change x 2 nm = -2.15 mV
image lowering 43.7 meV, its change -1.64 meV
tunnelling energy E00 6.29 meV, kT 25.85 meV
degeneracy: doping/Nc = 0.230, Ec-EF in bulk 0.0380 eV
```
